# Why harmonic Wigner dynamics is classical but its thermal width is not, part 2

An electron of mass $m$ moves in a parabolic well $V=m\omega^2x^2/2$, weakly coupled to a bath at temperature $T$. Here $H=p^2/2m+V$, $k$ is Boltzmann's constant, and $\hbar=1$ unless restored. The confined coordinate $x$ is also written $z$. The density operator $\rho$ has the Wigner function

$$W(x,p)=\frac1\pi\int\langle x-y|\rho|x+y\rangle\,e^{2ipy}\,dy .$$

Expanding $V(x-y)-V(x+y)$ in $y$ gives, with subscripts on $W$ for derivatives,

$$\frac{\partial W}{\partial t}=-\frac pm W_x+V'W_p-\frac1{24}V'''W_{ppp}+\dots$$

For a parabola only the classical terms remain. The tests in the output compare Schrödinger evolution with Newtonian transport of $W$ for two superposed packets, first in a parabola, then with $0.05\,x^4$ added.

The thermal density operator is $e^{-H/kT}$, normalised. Its Wigner function is a Gaussian proportional to $e^{-H(x,p)/\Theta}$, with $\Theta=\frac\omega2\coth\frac{\omega}{2kT}$; for a warm bath $\Theta\approx kT+\omega^2/12kT$. Level $n$ has weight $(1-r)r^n$, where

$$r=\frac{\Theta-\omega/2}{\Theta+\omega/2}.$$

If $\Theta<\omega/2$, some weights are negative and the Gaussian is inadmissible: it describes no quantum state. The energy variance is $\Theta^2-\omega^2/4$; the naive reading of the Gaussian gives $\Theta^2$.

Jumps between neighbouring levels, with coupling rate $\gamma$ and $N=1/(e^{\omega/kT}-1)$, obey

$$\frac{d\langle n\rangle}{dt}=\gamma N(\langle n\rangle+1)-\gamma(N+1)\langle n\rangle=-\gamma(\langle n\rangle-N),$$

which takes the mean energy to $\Theta$.

The example is a GaAs/AlGaAs well graded to be parabolic: width 50 nm, rim 0.23 eV above the centre, $m$ 0.067 of the free mass. Its spring constant is $\kappa=7.36\times10^{-4}$ eV/nm$^2$, with $\hbar\omega=0.0289$ eV and period 143 fs. The rms position $\sqrt{\Theta/\kappa}$ is 4.49 nm at 77 K ($\Theta=0.0148$ eV) and 6.22 nm at 300 K ($\Theta=0.0285$ eV). The classical distribution at 77 K has 3.00 nm and $r=-0.371$, so it is inadmissible.

A sudden vertical field of 0.03 MV/cm (force 0.003 eV/nm) shifts the minimum by $d=4.08$ nm. The mean then follows $d(1-\cos\omega t)$, reaching 8.15 nm after half a period with the width unchanged.

## What a real channel changes

Parabolic wells of this kind are made by grading the aluminium content. The numbers used here are rough typical values, except that the sheet density, $10^{10}$ cm$^{-2}$, is deliberately low. It corresponds to a channel near threshold; an open channel holds roughly a hundred times more.

That density is the assumption most easily broken. At 77 K the electrons' own charge lowers the central spring constant by an estimated 1.7 %. This is the Hartree term alone; exchange opposes it and, to first order, cancels about a third of the Hartree increase of $\langle x^2\rangle$ at this density and temperature. The estimate is proportional to density if the cloud's shape is held fixed. At $10^{11}$ cm$^{-2}$ it would be about 17 %, and at $10^{12}$ cm$^{-2}$ it would exceed the spring constant itself. The bare parabola then no longer gives the shape of the cloud, and the well must be solved self-consistently. The mean position is an exception: in an ideal parabola the electrons' mutual forces cancel in the centre-of-mass motion, and a time-dependent Hartree solution at $10^{12}$ cm$^{-2}$ still reaches 8.15 nm half a period after the field step.

The other corrections, evaluated one at a time unless stated, are as follows. Changes of $\Theta$ refer to the value inferred from $\langle x^2\rangle$ with the ideal spring constant, except for Fermi statistics, where the mean level energy is used.

| Effect | 77 K | 300 K |
|---|---|---|
| Finite rim and graded mass, $\Theta$, zero in-plane momentum | +0.04 % | +3.3 % |
| Same, averaged over thermal in-plane momentum | +0.6 % | +7.6 % |
| Nonparabolic band, $\Theta$, zero in-plane momentum | −1.2 % | −0.5 % |
| Same, averaged over thermal in-plane momentum | −1.6 % | −0.7 % |
| Fermi statistics, $\Theta$ | +0.07 % | +0.13 % |
| Collision width / $\hbar\omega$ | 0.6 % | 7.5 % |

The table follows the position only, and the momentum moves differently: averaged over thermal in-plane momentum, the nonparabolic band raises the confined $\langle p^2\rangle$ above $m\Theta$ by 2 % at 77 K and 8 % at 300 K, so a single $\Theta$ no longer fits both variances. A graded mass and a nonparabolic band both couple the confined and in-plane motions. The in-plane energy $\hbar^2k_\parallel^2/2m(z)$ falls where the mass rises, which softens the well, so the averaged rows are the ones that apply to a channel; the numerical output lists only the values at zero in-plane momentum. The rim result at 300 K was obtained with flat barriers ending 50 nm from the centre. Electrons above the rim can spread over those barriers, so the figure depends strongly on where they end: the averaged value rises from 7.6 % to 14 % and 28 % for barriers ending at 75 and 100 nm, while the 77 K value does not move. The ground state hardly enters the barrier (about $2\times10^{-8}$ of its density with constant mass, $5\times10^{-9}$ with the graded mass). At 300 K and zero in-plane momentum the tails of the bound levels place $1.2\times10^{-4}$ of the density there, against $3.9\times10^{-4}$ from levels above the rim. The collision widths follow from rough mobilities of $10^5$ and $8\times10^3$ cm$^2$/Vs. They use the transport time, which gives little weight to small-angle scattering, so the level broadening may be larger, and for the excited levels it is. A golden-rule estimate with unscreened bulk LO phonons of 36 meV gives thermally averaged widths of 2.3 % and 4.6 % of the spacing for levels 1 and 2 at 77 K, and 9 to 15 % for levels 0 to 2 at 300 K. Level 1 lies only 7 meV below the emission threshold, and at 77 K the third of its electrons with enough in-plane energy leave it in about 2.4 periods. They indicate roughly how good the weak-coupling assumption is, and are not shifts of $\Theta$. The GaAs valley used here has an isotropic mass, so no anisotropy correction arises.

With the finite rim and graded mass included, the field step at 77 K gives, at zero in-plane momentum, a mean of 8.23 nm after the same time and a width of 4.49 nm. Averaged over thermal in-plane momentum the mean is 8.30 nm, 1.9 % above the ideal value, and the width 4.50 nm. The nonparabolic band alone, with the same average, gives 8.14 nm and 4.45 nm. Classical flight in the ideal parabola is therefore a good approximation for this first half period, but not for later swings. With the nonparabolic band at zero in-plane momentum and no collisions, the quantum mean departs from $d(1-\cos\omega t)$ by up to 0.75 nm within 2 periods, 2.0 nm within 5 and 3.8 nm within 10. The graded mass is an anharmonicity of similar size: with both effects the departures are 1.6, 3.9 and 6.3 nm, and about 2.0, 4.8 and 6.8 nm when averaged over thermal in-plane momentum.

At zero temperature the electrons fill in-plane states up to 0.00036 eV above the lowest subband edge. This is far below the 0.0289 eV to the next subband, so the confined motion stays in its ground state and keeps $\Theta=\hbar\omega/2$ apart from space charge, whose Hartree term raises $\kappa\langle x^2\rangle$ by 0.6 % at this density; first-order exchange cancels about 40 % of that. First order is only a guide here: $r_s\approx5.5$, and the Coulomb energy of about 0.002 eV exceeds the in-plane Fermi energy, though it remains well below the subband spacing.

## What to do in a Monte Carlo simulation

For a well that is parabolic over the thermal cloud, keep Newtonian free flights and add no quantum force. This is exact only if the band is parabolic and the mass uniform too; in the graded GaAs well it holds for a few periods, as quantified below. Draw the confined position and momentum from Gaussians with variances $\Theta/\kappa$ and $m\Theta$; in the graded GaAs well the band shape and graded mass together raise the momentum variance above this by about 2 % at 77 K and 10 % at 300 K. This holds at low density only. A self-consistent Hartree solution of the ideal parabola with Fermi filling at 77 K gives an rms position of 4.51, 4.67 and 7.9 nm at $10^{10}$, $10^{11}$ and $10^{12}$ cm$^{-2}$, against 4.49 nm, and at the highest density the cloud is no longer Gaussian.

Scattering must preserve the same $\Theta$. Suppose it is modelled near equilibrium by a friction rate $\eta$ and momentum diffusion $D$, which add $\partial_p(\eta pW+DW_p)$ to $\partial_tW$. For the thermal Gaussian $W_p=-pW/m\Theta$, so the bracket vanishes when $D=\eta m\Theta$. This model keeps the thermal state stationary, but it does not keep every state admissible: with $\Theta=0.513\,\omega$, $\eta=0.075\,\omega$ and the ground state of a well of frequency $2\omega$ as the start, the density operator acquires an eigenvalue of $-0.007$. Noise set by $kT$ would shrink the cloud to the classical width, which at 77 K is the inadmissible one found above. Phonon occupations, by contrast, must be computed with the bath temperature $T$. Putting $\Theta/k$ there would let a zero-temperature lattice excite electrons. Ordinary semiclassical scattering cannot meet both demands. Jumps that change $p^2/2m$ by a phonon energy, with occupations at $T$, obey detailed balance with $e^{-H/kT}$, and at 77 K they carry a cloud started at the quantum width to the classical 3.0 nm. The prepared width then lasts only until collisions relax it. It is jumps between the quantised levels, as in the rate equation above, that lead to $\Theta$.

When the well is not parabolic, compare the first quantum term with the classical force term. For a Gaussian in momentum with variance $\sigma_p^2$, $W_{ppp}/W_p=(p^2/\sigma_p^2-3)/\sigma_p^2$. With $\hbar$ restored, the ratio of the two terms has magnitude

$$\frac{\hbar^2|V'''|}{24|V'|\sigma_p^2}\left|\frac{p^2}{\sigma_p^2}-3\right| .$$

A small value over the populated region supports classical flights for smooth thermal clouds, but only for a limited time, because a displaced cloud does not stay Gaussian on anharmonic orbits. The ratio diverges where $V'=0$ if $V'''$ does not vanish there, as at the bottom of a well with a cubic term, so it should be judged at a typical displacement such as the rms width. For $V=x^2/2+0.005x^3$ with $\hbar=m=\omega=1$ and $\Theta=0.513$, the ratio at $p=0$ is 0.010 at $x=0.7$ but 0.73 at $x=0.01$, while quantum and classical means and widths after a force step of 0.65 still agree to about $10^{-4}$ at $t=11\pi$. For $V=x^2/2+0.005x^4$ the ratio at the rms width is 0.029, yet after the same step the quantum and classical means differ by up to 0.02 within 5 periods, 0.15 within 15 and about 0.6 within 65. The ratio ignores the band shape: a nonparabolic kinetic energy $T(p)$ adds the term $(\hbar^2/24)T'''W_{xxx}$ even when $V'''=0$. For the GaAs well above, the band contributes about $-0.0046\,p^4$ in oscillator units. After the 0.03 MV/cm step at 77 K and zero in-plane momentum, the quantum mean and the mean of classical flights in the same band differ by up to 0.13, 0.5, 0.9 and 1.7 nm within 5, 10, 15 and 27 periods. The ratio also ignores a position-dependent mass, which in this well adds about $-0.012\,x^2p^2$; with band and graded mass together the differences are 0.36, 1.1, 1.6 and 2.5 nm. The last interval is about the transport time implied by the 77 K mobility, but these figures exclude collisions, and LO phonon emission empties the excited levels sooner. The ratio also does not cover superpositions, whose interference fringes vary faster in $p$ and make $W_{ppp}$ larger. Nor does it cover an abrupt wall, such as an oxide interface. There the expansion in derivatives fails, and the full difference $V(x-y)-V(x+y)$ must be kept.

The numerical output below covers the tests, the ideal well and the simpler corrections. It does not include the averages over in-plane momentum, the phonon widths, the swings beyond half a period or the self-consistent Hartree results.

## Computed results

```
TESTS (hbar = 1, dimensionless)
harmonic: max |W quantum - classical| = 7.8e-13
quartic:  max |W quantum - classical| = 0.098
lowest W carried in harmonic test = -0.131
thermal W: max error of Gaussian = 2.4e-13
EXAMPLE: inputs (rough typical values)
well width 50 nm, rim 0.23 eV, mass 0.067 m_e
Al share at rim 0.30, mass slope 0.083 m_e
nonparabolicity 0.64 1/eV, permittivity 12.9
sheet density 1e+10 cm^-2, field 0.03 MV/cm
mobility 1e+05 (77 K), 8e+03 (300 K) cm^2/Vs
EXAMPLE: results
spring constant = 7.360e-04 eV/nm^2
level spacing = 0.02893 eV, period = 142.9 fs
T (K) | kT (eV) | Theta (eV) | Theta/k (K) | rms z (nm)
   0 | 0.00000 | 0.01447 | 167.9 | 4.433
  20 | 0.00172 | 0.01447 | 167.9 | 4.433
  77 | 0.00664 | 0.01484 | 172.2 | 4.490
 150 | 0.01293 | 0.01792 | 207.9 | 4.934
 300 | 0.02585 | 0.02850 | 330.7 | 6.222
rms z at 0 K = 44.33 angstrom
77 K classical start: rms z = 3.003 nm, r = -0.3711
  weights n=0,1: 1.3711, -0.5088
  kT + quantum^2/(12 kT) = 0.01715 eV
300 K classical start: rms z = 5.927 nm, r = 0.2824
  weights n=0,1: 0.7176, 0.2027
  it is the state of a bath at 265.5 K
  kT + quantum^2/(12 kT) = 0.02855 eV
77 K energy spread: true 0.00331 eV, naive 0.01484 eV
field shift of the minimum = 4.076 nm
77 K, half period: quantum mean z = 8.152 nm, rms width = 4.490 nm
NEGLECTED EFFECTS (change of Theta from <z^2>, percent)
77 K: rim 0.000, rim + graded mass 0.04
  nonparabolic band -1.21, Fermi statistics 0.066
  occupation of lowest state = 0.0518
  space charge lowers central spring by 1.69 %
  collision width = 0.00017 eV, 0.60 % of spacing
300 K: rim 1.364, rim + graded mass 3.29
  nonparabolic band -0.46, Fermi statistics 0.130
  occupation of lowest state = 0.0093
  space charge lowers central spring by 1.22 %
  collision width = 0.00216 eV, 7.47 % of spacing
300 K share of ladder above rim = 1.3e-04
ground-state share inside barrier = 1.7e-08
0 K Fermi energy above lowest subband = 0.00036 eV
half period, rim + graded mass: mean z = 8.226 nm, rms width = 4.487 nm
```
